\section*{False interface-state capacitance from a voltage offset in high-low C-V measurements}

\section*{Question}

I am working on an exercise about the high-low frequency method for interface states. The capacitor has no interface states at all, but the gate voltage in the low-frequency sweep differs from that in the high-frequency sweep by a small offset $d$. I am asked to show that in depletion the method nevertheless reports an interface capacitance
\[
C_{\rm false}=\frac{d\,(dC/dV)}{(1-C/C_{\rm ox})^2}.
\]

I can see that the two measured curves differ by about $d\,dC/dV$. Removing the oxide capacitance should bring in a factor $1/(1-C/C_{\rm ox})$, but I don't see why it is squared. I am also unsure about the sign, and about how far into depletion the formula can be trusted.

The data are: n-type silicon with $N=10^{16}\ \mathrm{cm^{-3}}$ donors, 10 nm of SiO$_2$, 300 K and $d=10$ mV. Is the false signal large enough to matter?

\section*{Answer}

The square appears because the method reports a change of the silicon capacitance, not the capacitance itself. Removing the oxide gives $C_s=C/(1-C/C_{\rm ox})$ with one factor, but its derivative is $dC_s/dC=1/(1-C/C_{\rm ox})^2$. In the difference of two readings this shows up as one factor from each reading.

\subsection*{What the method computes}

All capacitances here are per unit area. Without interface states the capacitor is the oxide in series with the silicon, whose capacitance I call $C_s$:
\begin{equation}
\frac1C=\frac1{C_{\rm ox}}+\frac1{C_s}
\quad\Longrightarrow\quad
C_s=\frac{1}{1/C-1/C_{\rm ox}}=\frac{C}{1-C/C_{\rm ox}} .
\label{cs}
\end{equation}
Interface states that follow the slow sweep but not the fast signal add $C_{it}$ in parallel with $C_s$ at low frequency only. The method therefore removes the oxide from both readings and subtracts:
\begin{equation}
C_{it}=\frac{C_{LF}}{1-C_{LF}/C_{\rm ox}}-\frac{C_{HF}}{1-C_{HF}/C_{\rm ox}} .
\label{hl}
\end{equation}
Put the two terms over a common denominator. The numerator is
\[
C_{LF}\Bigl(1-\frac{C_{HF}}{C_{\rm ox}}\Bigr)-C_{HF}\Bigl(1-\frac{C_{LF}}{C_{\rm ox}}\Bigr)=C_{LF}-C_{HF},
\]
because the products $C_{LF}C_{HF}/C_{\rm ox}$ cancel. Hence, with no approximation,
\begin{equation}
C_{it}=\frac{C_{LF}-C_{HF}}{(1-C_{LF}/C_{\rm ox})(1-C_{HF}/C_{\rm ox})} .
\label{exact}
\end{equation}

\subsection*{Putting in the offset}

In depletion, minority carriers (holes here) contribute negligibly, so a state-free capacitor has the same curve $C(V)$ at both frequencies. Let $d$ be the true low-frequency gate voltage minus the true high-frequency one, at the same nominal setting, and let $V$ be the true high-frequency voltage. Then
\[
C_{HF}=C(V),\qquad C_{LF}=C(V+d)=C(V)+d\,\frac{dC}{dV}+O(d^2).
\]
The numerator of (\ref{exact}) is already of first order in $d$, so both factors in the denominator may be taken at $d=0$, where they are equal:
\begin{equation}
C_{\rm false}=\frac{d\,(dC/dV)}{(1-C/C_{\rm ox})^2}+O(d^2).
\label{main}
\end{equation}
This is the requested formula, to first order in $d$.

\subsection*{Sign and size of the slope}

Let $W$ be the depletion width and $\varepsilon$ the permittivity of silicon. In n-type depletion the ionized donors are balanced by a negative gate charge $Q_G=-qNW$. Since $dQ_G=C\,dV$,
\[
dW=-\frac{C}{qN}\,dV .
\]
With $C_s=\varepsilon/W$, the series formula reads $1/C=1/C_{\rm ox}+W/\varepsilon$. Differentiating it gives
\begin{equation}
-\frac{dC}{C^2}=\frac{dW}{\varepsilon}=-\frac{C\,dV}{q\varepsilon N}
\quad\Longrightarrow\quad
\frac{dC}{dV}=\frac{C^3}{q\varepsilon N}>0 .
\label{slope}
\end{equation}
On n-type silicon a positive $d$ thus gives a positive false capacitance. On p-type silicon $Q_G=+qNW$, the slope changes sign, and so does the false signal. A negative reading cannot come from real states, so it reveals an error of some kind.

Inserting (\ref{slope}) into (\ref{main}) and using $C=C_s(1-C/C_{\rm ox})$ gives
\begin{equation}
C_{\rm false}\simeq\frac{d\,C^3}{q\varepsilon N(1-C/C_{\rm ox})^2}
=\frac{d\,C_s^3}{q\varepsilon N}\Bigl(1-\frac{C}{C_{\rm ox}}\Bigr).
\label{fixed}
\end{equation}
The last form is useful for comparing oxides at fixed doping and fixed band bending, which fix $C_s$. For a thick oxide $C/C_{\rm ox}\to1$ and the false signal vanishes, although the factor in (\ref{main}) diverges: the slope falls faster. Physically, $1-C/C_{\rm ox}=C_{\rm ox}/(C_{\rm ox}+C_s)$ is the fraction of a gate-voltage change that reaches the silicon. For a thin oxide this fraction tends to one, and $C_{\rm false}\to d\,C_s^3/(q\varepsilon N)$.

\subsection*{Your numbers}

I use relative permittivities of 11.7 for Si and 3.9 for SiO$_2$; with 11.9 for Si the false densities below rise by about 0.7\%. Take a band bending of 0.30 eV, where the gate is 0.387 V below flat band. There $C=47.46$ and $C_{\rm ox}=345.3\ \mathrm{nF/cm^2}$, so $C/C_{\rm ox}=0.137$ and the factor is $1/(0.863)^2=1.344$. The slope is $64.39\ \mathrm{nF/(cm^2\,V)}$, and
\[
C_{\rm false}=0.010\times64.39\times1.344=0.865\ \mathrm{nF/cm^2}.
\]
Dividing by $q$ gives the apparent density of states
\[
D_{it}=\frac{0.865\times10^{-9}}{1.602\times10^{-19}}
=5.4\times10^{9}\ \mathrm{cm^{-2}\,eV^{-1}} .
\]
A good annealed Si/SiO$_2$ interface has roughly $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ near midgap, so the offset does matter. At this bending an offset of about 18 mV would imitate that density entirely: 18.5 mV from (\ref{main}), 17.8 mV when higher orders in $d$ are kept.

The same calculation at other bendings gives:
\begin{center}
\begin{tabular}{cccc}
bending & $dC/dV$ & factor & false $D_{it}$\\
(eV) & (nF/cm$^2$/V) & & ($10^9$ cm$^{-2}$ eV$^{-1}$)\\
0.10 & 269.8 & 1.69 & 28.4\\
0.20 & 114.0 & 1.44 & 10.2\\
0.30 & 64.4 & 1.34 & 5.4\\
0.40 & 42.9 & 1.29 & 3.5\\
0.50 & 31.3 & 1.26 & 2.5
\end{tabular}
\end{center}
Most of the variation comes from the slope. The false density rises towards flat band, as the surface Fermi level moves towards the conduction band (at flat band it is still 0.205 eV below it). Real densities commonly rise towards the band edges too, so for positive $d$ this rise can be mistaken for a real one.

The slopes in the table come from a Poisson solution that includes the gradual depletion edge. Equation (\ref{slope}) agrees with them within 1\% from 0.20 eV onwards. At 0.10 eV it gives 302 instead of 270, which is 12\% too high, because the electron tail of the depletion edge then reaches the surface, where the electron density is still $e^{-100/25.85}=2.1\%$ of $N$ and varies with the gate voltage. Equation (\ref{main}) with the true slope does not need the sharp-edge approximation.

\subsection*{How small must $d$ be?}

For coincident curves the reading is $C_s(V+d)-C_s(V)$. Its Taylor series is $d\,C_s'+\tfrac12d^2C_s''+\dots$, with primes for $d/dV$, so the second term relative to the first is $\tfrac12 d\,C_s''/C_s'$. Write $c=C/C_{\rm ox}$. In depletion $C_s'=C^3/[q\varepsilon N(1-c)^2]$, and its logarithmic derivative is
\[
\frac{C_s''}{C_s'}=\frac{3C'}{C}+\frac{2c'}{1-c}
=\frac{C'}{C}\Bigl(3+\frac{2c}{1-c}\Bigr)
=\frac{C'}{C}\,\frac{3-c}{1-c},
\]
where $c'=c\,C'/C$ was used. The condition is therefore
\begin{equation}
\frac{|d|}{2}\,\frac{|C'|}{C}\,\frac{3-c}{1-c}\ll1 .
\label{second}
\end{equation}
At 0.30 eV the left side is $0.005\times(64.4/47.46)\times(2.863/0.863)=2.25\%$.

This can be compared with a numerical experiment. The low-frequency curve is the derivative of the equilibrium gate charge. The high-frequency curve comes from the linearized Poisson equation with the holes frozen in place. Feeding both into (\ref{hl}) with the 10 mV offset gives $0.885\ \mathrm{nF/cm^2}$, which is 2.3\% above (\ref{main}). For 5 and 2.5 mV the excess is 1.14\% and 0.57\%: it halves with $d$, as a second-order term should. The sign of this term depends on where $C$ and $dC/dV$ are read. If they are taken from the low-frequency curve, at $V+d$, the 10 mV reading lies 2.3\% below (\ref{main}), and if they are taken midway, at $V+d/2$, the second-order term cancels. With $d=-10$ mV the result is $-0.846\ \mathrm{nF/cm^2}$, so the sign reverses and the magnitude differs slightly.

\subsection*{Where the formula stops}

Towards inversion the premise of a common curve fails. Holes follow the slow sweep but not the fast signal, so (\ref{hl}) reports something even at $d=0$. Relative to the offset signal (\ref{main}), this contribution is 0.04\% at 0.40 eV and 2.6\% at 0.50 eV, and it reaches 100\% at 0.59 eV. These figures use $n_i=10^{10}\ \mathrm{cm^{-3}}$, and the hole contribution scales as $n_i^2$: with $1.45\times10^{10}$ the first two become 0.09\% and 5.45\%. The growth is steep because the surface hole density rises exponentially with bending.

At 0.50 eV the full extraction exceeds (\ref{main}) by 3.2\%, less than the sum of the second-order term, 1.4\%, and the hole term, 2.6\%. The reason is that the offset moves the slow sweep towards flat band by $d(1-c)=8.9$ mV at the surface. With $kT/q=25.85$ mV, this reduces the hole response by $e^{-8.9/25.85}=0.71$, to 1.8\%, and $1.4+1.8=3.2$.

Towards accumulation $C$ approaches $C_{\rm ox}$ and the factor in (\ref{exact}) grows rapidly: it is 22 at 0.10 eV of downward bending. At 0.20 eV the surface Fermi level nearly reaches the conduction band and Boltzmann statistics cease to apply: they give about 670, Fermi--Dirac statistics about 485. The offset signal itself stays finite. With $C_s\propto e^{q\psi_s/2kT}$ for surface potential $\psi_s$, the slope is $C_s'=\frac{q}{2kT}\,C_sC_{\rm ox}/(C_{\rm ox}+C_s)$, so within Boltzmann statistics the signal is bounded by $d\,C_{\rm ox}\,q/2kT=67\ \mathrm{nF/cm^2}$. That bound is not reached, because the surface becomes degenerate first and $C_s$ then grows more slowly. With Fermi--Dirac statistics, and still without quantum confinement, the signal is about 56 nF/cm$^2$ at 0.15 eV, far above its depletion values, and falls to 26 nF/cm$^2$ at 0.25 eV. A gain error, treated below, keeps growing with the factor. The extraction is unreliable there.

\subsection*{Comparison with a real capacitor}

By (\ref{fixed}), a thinner oxide at the same doping and 0.30 eV bending raises the false signal by at most $1/0.863$, or 16\%, but its leakage can spoil the slow sweep. In your capacitor the oxide field is only 0.115 MV/cm at 0.50 eV, and direct tunnelling through 10 nm is negligible. Leakage through defects is outside this model. So is a series resistance $R$ (times area), which lowers a parallel-mode high-frequency reading to $C/[1+(\omega RC)^2]$. At 1 MHz and 0.30 eV this adds 0.4\% of your 10 mV effect for $R=0.025\ \Omega\,\mathrm{cm^2}$ and 6.5\% for $0.1\ \Omega\,\mathrm{cm^2}$, and at 0.15 eV of downward bending it exceeds the offset signal for either value.

The derivation also assumes that the two readings have equal gain. If the low-frequency reading is too large by a fraction $g$, (\ref{exact}) gives, to first order, $gC/(1-c)^2$. Equating this to (\ref{main}) shows that it acts like an offset $gC/C'$. For $g=0.1\%$ at 0.30 eV this is $0.001\times47.46/64.39=0.74$ mV, or 7.4\% of your 10 mV effect. Temperature drift between sweeps also matters: for fixed metal work function and electron affinity, the flat-band voltage moves by $-0.81$ mV/K. The curve also depends on $kT$ through the depletion edge, and at 0.30 eV and fixed permittivity a slow sweep warmer by 1 K acts like $d=+0.90$ mV. At 0.30 eV, a high-frequency signal of 20 mV peak averages over the curved $C(V)$, which raises the high-frequency reading and lowers the reported capacitance by 2\% of your 10 mV effect.

If real states are present, the first term of (\ref{hl}) is $C_s+C_{it}$, evaluated at $V+d$. The same expansion then gives
\[
C_{\rm reported}\simeq C_{it}+\frac{d\,(dC_{LF}/dV)}{(1-C_{LF}/C_{\rm ox})^2},
\]
now with the slope of the measured low-frequency curve. That slope includes the variation of $C_{it}$ with bias, so the second term can be negative even on n-type silicon with $d>0$, where the density rises towards the valence band faster than $(dC_s/d\psi_s)/q$, which here is about $4\times10^{11}\ \mathrm{cm^{-2}\,eV^{-2}}$ at 0.40 eV and $3\times10^{11}$ at 0.50 eV. The rule also assumes that the states do not follow the fast signal, which can fail near flat band: at 0.10 eV and 1 MHz, for an assumed capture cross section of $10^{-15}\ \mathrm{cm^2}$ and thermal velocity of $2\times10^7$ cm/s, about two thirds of $C_{it}$ follows it. If $d$ is known, shift that curve back before using (\ref{hl}). If only a bound on $|d|$ is known, the second term gives the corresponding uncertainty in $C_{it}$, to first order. The numerical output below lists the false signal of the state-free capacitor at each bending. The second-order term printed there uses (\ref{second}) with the slope (\ref{slope}), both of which assume a sharp depletion edge. At 0.10 eV the printed 6.84\% overstates the actual excess of 5.1\%. The true slope in (\ref{second}) lowers it only to 6.1\%, while $\tfrac12 d\,C_s''/C_s'$ from the Poisson solution is 4.9\%.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature 300 K, oxide 10 nm
Donors 1.0e+16 cm^-3, n_i 1.0e+10 cm^-3
Relative permittivity: Si 11.7, SiO2 3.9
Offset d = 10 mV, kT/q = 25.85 mV
Cox = 345.3 nF/cm^2
Bending 0.10 eV: V-Vfb = -0.1456 V, C = 79.46 nF/cm^2
  dC/dV = 269.83 nF/cm^2/V, 1/(1-C/Cox)^2 = 1.687
  closed-form dC/dV = 302.26 nF/cm^2/V
  C_false: formula 4.5523, extracted 4.7852 nF/cm^2
  false Dit (formula) = 2.841e+10 cm^-2 eV^-1
  second-order term 6.84 %, d=0 signal 0.001 % of formula
Bending 0.20 eV: V-Vfb = -0.2696 V, C = 57.51 nF/cm^2
  dC/dV = 113.97 nF/cm^2/V, 1/(1-C/Cox)^2 = 1.440
  closed-form dC/dV = 114.59 nF/cm^2/V
  C_false: formula 1.6406, extracted 1.6965 nF/cm^2
  false Dit (formula) = 1.024e+10 cm^-2 eV^-1
  second-order term 3.39 %, d=0 signal 0.000 % of formula
Bending 0.30 eV: V-Vfb = -0.3874 V, C = 47.46 nF/cm^2
  dC/dV = 64.39 nF/cm^2/V, 1/(1-C/Cox)^2 = 1.344
  closed-form dC/dV = 64.40 nF/cm^2/V
  C_false: formula 0.8654, extracted 0.8853 nF/cm^2
  false Dit (formula) = 5.401e+09 cm^-2 eV^-1
  second-order term 2.25 %, d=0 signal 0.001 % of formula
Bending 0.40 eV: V-Vfb = -0.5021 V, C = 41.44 nF/cm^2
  dC/dV = 42.89 nF/cm^2/V, 1/(1-C/Cox)^2 = 1.291
  closed-form dC/dV = 42.89 nF/cm^2/V
  C_false: formula 0.5538, extracted 0.5636 nF/cm^2
  false Dit (formula) = 3.457e+09 cm^-2 eV^-1
  second-order term 1.69 %, d=0 signal 0.043 % of formula
Bending 0.50 eV: V-Vfb = -0.6149 V, C = 37.32 nF/cm^2
  dC/dV = 31.30 nF/cm^2/V, 1/(1-C/Cox)^2 = 1.257
  closed-form dC/dV = 31.30 nF/cm^2/V
  C_false: formula 0.3935, extracted 0.4062 nF/cm^2
  false Dit (formula) = 2.456e+09 cm^-2 eV^-1
  second-order term 1.36 %, d=0 signal 2.594 % of formula
At 0.30 eV, relative error of formula for d, d/2, d/4:
  2.305 %, 1.139 %, 0.569 %
Extracted with d reversed: -0.8464 nF/cm^2
Offset imitating 1e+10 cm^-2 eV^-1: 18.5 mV
Minority signal equals offset signal at 0.590 eV
Midgap at surface: bending 0.357 eV
Ac amplitude 20 mV peak: -2.04 % of offset signal
Gain mismatch 0.1 %: 7.4 % of offset signal
  equivalent voltage offset 0.74 mV
Flat-band drift -0.81 mV/K
Oxide field at 0.50 eV: 0.115 MV/cm
Tunnelling: barrier 3.1 eV, mass 0.4 m_e,
  log10(transmission) = -50
Degeneracy correction in bulk: 0.013 %
Neutral donors in bulk (level 45 meV): 0.41 %
\end{verbatim}
